# Ground State and Supercurrent of an Anderson Dot Between Superconductors: a numerical check

```python
"""Anderson dot between two superconducting leads with phases +phi/2, -phi/2.
Result under test: for infinite gap and Gamma_L = Gamma_R the
singlet-doublet boundary is
    xi^2 + Gamma^2 cos^2(phi/2) = U^2/4,
and the doublet has no supercurrent; at finite gap Delta its energy is,
to fourth order in the tunnelling,
    const + J cos(phi), J > 0, with J -> Gamma_L Gamma_R / Delta at large gap.
Symbols: eps dot level, U repulsion, xi = eps + U/2,
Gamma = Gamma_L + Gamma_R, Gamma_alpha = pi * density of states * t_alpha^2,
a = U/2 + xi (cost of adding an electron), r = U/2 - xi (cost of removal).
Energies are in meV, or in units of the gap where a test says so."""
from functools import lru_cache
import numpy as np
import scipy.sparse as sp
from scipy.constants import e, hbar
from scipy.optimize import brentq


@lru_cache(maxsize=None)
def annihilators(n_modes):
    """Jordan-Wigner matrices; mode 2*s is spin up on site s, 2*s+1 is down."""
    lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    string = sp.diags([1.0, -1.0])
    result = []
    for m in range(n_modes):
        op = sp.identity(1)
        for j in range(n_modes):
            factor = string if j < m else lower if j == m else sp.identity(2)
            op = sp.kron(op, factor, format="csr")
        result.append(op)
    return result


def lead_dot_energies(xi, U, gap, phi, leads):
    """Lowest energies with S_z = 0 (even) and S_z = 1/2 (odd).
    leads = two lists of (level energy, hopping), for left and right."""
    n_sites = 1 + len(leads[0]) + len(leads[1])
    c = annihilators(2 * n_sites)
    number = [op.T @ op for op in c]
    H = (xi - U / 2) * (number[0] + number[1]) + U * number[0] @ number[1]
    H = H.astype(complex)
    site = 1
    for levels, phase in zip(leads, (phi / 2, -phi / 2)):
        for level, hop in levels:
            up, down = 2 * site, 2 * site + 1
            H = H + level * (number[up] + number[down])
            pair = -gap * np.exp(1j * phase) * (c[up].T @ c[down].T)
            H = H + pair + pair.conj().T
            for s in (0, 1):
                tunnel = hop * (c[2 * site + s].T @ c[s])
                H = H + tunnel + tunnel.T
            site += 1
    spin = sum(number[2 * s] - number[2 * s + 1] for s in range(n_sites))
    spin = np.rint(spin.diagonal()).astype(int)
    H = H.tocsr()
    lowest = []
    for value in (0, 1):
        idx = np.where(spin == value)[0]
        lowest.append(np.linalg.eigvalsh(H[idx][:, idx].toarray())[0])
    return lowest


def doublet_J(E_left, w_left, E_right, w_right, gap, a, r):
    """Fourth-order coefficient of cos(phi); w = squared hoppings."""
    E, F = E_left[:, None], E_right[None, :]
    K = (2 / ((E + a) * (E + r)) + 2 / ((F + a) * (F + r))
         + 1 / ((E + a) * (F + a)) + 1 / ((E + r) * (F + r))) / (E + F)
    weight = w_left[:, None] * w_right[None, :]
    return 0.5 * np.sum(weight * gap**2 / (E * F) * K)


def lead_grid(gap, gamma_alpha, x_max, dx):
    """Levels gap*sinh(x) and squared hoppings that mimic a continuum."""
    x = np.arange(-round(x_max / dx), round(x_max / dx) + 1) * dx
    return gap * np.sinh(x), gamma_alpha / np.pi * gap * np.cosh(x) * dx


def continuum_J(gamma, gap, a, r):
    levels, w = lead_grid(gap, gamma / 2, 16.0, 0.1)
    E = np.hypot(levels, gap)
    return doublet_J(E, w, E, w, gap, a, r)


def bdg_doublet(eps, gamma, gap, phi):
    """U = 0: doublet energy (up to a constant) and subgap excitation energy."""
    levels, w = lead_grid(gap, gamma / 2, 9.0, 0.2)
    n = len(levels)
    h = np.diag(np.concatenate(([eps], levels, levels))).astype(complex)
    h[0, 1:] = h[1:, 0] = np.sqrt(np.concatenate((w, w)))
    phases = np.exp(1j * phi / 2 * np.repeat([1, -1], n))
    P = np.diag(np.concatenate(([0], -gap * phases)))
    spectrum = np.linalg.eigvalsh(np.block([[h, P], [P.conj().T, -h.T]]))
    m = 2 * n + 1
    return spectrum[:m].sum() + spectrum[m], spectrum[m]


# Parameter set A (meV)
U, xi, gamma = 1.0, 0.2, 0.8
a, r = U / 2 + xi, U / 2 - xi
nA_per_meV = 2 * e / hbar * 1e-3 * e * 1e9


def root(phi):
    return np.sqrt(xi**2 + (gamma * np.cos(phi / 2))**2)


def singlet_slope(phi):
    return gamma**2 * np.sin(phi) / (4 * root(phi))


# Test: the infinite-gap dot Hamiltonian, built from operators
up, down = [op.toarray() for op in annihilators(2)]
n_dot = up.T @ up + down.T @ down
for phi in (0.0, 1.0, 2.5):
    pair = up.T @ down.T
    H = ((xi - U / 2) * n_dot + U * (up.T @ up) @ (down.T @ down)
         - gamma * np.cos(phi / 2) * (pair + pair.T))
    R = root(phi)
    expected = sorted([xi - R, xi + R, xi - U / 2, xi - U / 2])
    assert np.allclose(np.linalg.eigvalsh(H), expected, atol=1e-12)
    even = np.where(np.diag(n_dot) != 1)[0]
    vector = np.linalg.eigh(H[np.ix_(even, even)])[1][:, 0]
    charge = np.sum(vector**2 * np.diag(n_dot)[even])
    assert abs(charge - (1 - xi / R)) < 1e-12

# Test: interacting dot with explicit leads at a very large gap
big_gap = 1e4
hop = np.sqrt(gamma / 2 * big_gap)
one_level = ([(0.0, hop)], [(0.0, hop)])


def full(phi):
    return lead_dot_energies(xi, U, big_gap, phi, one_level)


phi_star = 2 * np.arccos(np.sqrt(U**2 / 4 - xi**2) / gamma)
phi_full = brentq(lambda p: full(p)[0] - full(p)[1], 0.5, 3.0, xtol=1e-8)
assert abs(phi_full - phi_star) < 5e-3
phi_test, step = np.pi / 3, 1e-2
slope_full = (full(phi_test + step)[0] - full(phi_test - step)[0]) / (2 * step)
assert abs(slope_full / singlet_slope(phi_test) - 1) < 5e-3

# Test: doublet energy with strong coupling to the dot but a large gap
gap_c = 1000.0
hop_c = np.sqrt(gamma / 2 * gap_c)
lead_c = ([(0.0, hop_c)], [(0.0, hop_c)])
split = (lead_dot_energies(xi, U, gap_c, 0.0, lead_c)[1]
         - lead_dot_energies(xi, U, gap_c, np.pi, lead_c)[1])
E1, w1 = np.array([gap_c]), np.array([hop_c**2])
ratio_strong = split / (2 * doublet_J(E1, w1, E1, w1, gap_c, a, r))
assert abs(ratio_strong - 1) < 0.03

# Test: doublet energy with unequal, multi-level leads, gap comparable to U
multi = ([(0.3, 0.020), (-0.9, 0.015)], [(0.5, 0.018), (-0.2, 0.022)])
gap_m = 1.0
odd = [lead_dot_energies(xi, U, gap_m, p, multi)[1]
       for p in (0.0, np.pi / 2, np.pi)]
E_m = [np.hypot([lv for lv, _ in side], gap_m) for side in multi]
w_m = [np.array([t**2 for _, t in side]) for side in multi]
J_multi = doublet_J(E_m[0], w_m[0], E_m[1], w_m[1], gap_m, a, r)
ratio_multi = (odd[0] - odd[2]) / (2 * J_multi)
assert odd[0] > odd[2]
assert abs(ratio_multi - 1) < 0.02
assert abs(odd[1] - (odd[0] + odd[2]) / 2) < 0.02 * J_multi

# Test: quasi-continuous leads at U = 0, energies in units of the gap
weak = 0.001
ratio_bdg = []
for eps in (0.0, 0.5):
    difference = (bdg_doublet(eps, weak, 1.0, 0.0)[0]
                  - bdg_doublet(eps, weak, 1.0, np.pi)[0])
    ratio_bdg.append(difference / (2 * continuum_J(weak, 1.0, eps, -eps)))
    assert abs(ratio_bdg[-1] - 1) < 0.02
assert abs(bdg_doublet(0.0, weak, 1.0, 0.0)[1] / weak - 1) < 0.005

# Test: closed large-gap value of the continuum integral
assert abs(continuum_J(1.0, 1.0, 0.0, 0.0) / 0.25 - 1) < 1e-5

print("SET A, infinite gap")
print(f"U = {U:.3f} meV, xi = {xi:.3f} meV, Gamma = {gamma:.3f} meV")
print(f"dot level eps = {xi - U / 2:.3f} meV")
print(f"addition cost a = {a:.3f} meV, removal cost r = {r:.3f} meV")
print(f"doublet energy = {xi - U / 2:.4f} meV")
for degrees in (0, 60, 180):
    p = np.radians(degrees)
    print(f"phi = {degrees} deg: root = {root(p):.4f} meV, "
          f"E_minus = {xi - root(p):.4f} meV, E_plus = {xi + root(p):.4f} meV")
print(f"pair weight v^2 at phi = 0: {(1 - xi / root(0.0)) / 2:.4f}")
print(f"a crossing needs Gamma > {np.sqrt(U**2/4 - xi**2):.4f} meV")
print(f"cos^2(phi*/2) = {np.cos(phi_star / 2)**2:.4f}")
print(f"transition phase phi* = {np.degrees(phi_star):.2f} deg")
print(f"phi* from full model, gap {big_gap:.0f} meV = "
      f"{np.degrees(phi_full):.2f} deg")
print(f"current unit (2e/hbar) x 1 meV = {nA_per_meV:.2f} nA")
print(f"singlet current at 60 deg = "
      f"{nA_per_meV * singlet_slope(phi_test):.2f} nA")
print(f"same from full model = {nA_per_meV * slope_full:.2f} nA")
print(f"singlet current just below phi* = "
      f"{nA_per_meV * singlet_slope(phi_star):.2f} nA")

gamma_b = 0.02
print("SET B, doublet at finite gap to fourth order in tunnelling, same U and xi")
print(f"Gamma = {gamma_b:.3f} meV, Gamma_L = Gamma_R = {gamma_b / 2:.3f} meV")
scaled = []
for gap in (1.0, 10.0, 100.0, 1000.0):
    J = continuum_J(gamma_b, gap, a, r)
    scaled.append(J * gap / (gamma_b / 2)**2)
    print(f"gap = {gap:.0f} meV: J = {J:.3e} meV, "
          f"J*gap/(Gamma_L*Gamma_R) = {scaled[-1]:.4f}, "
          f"current at 90 deg = {-nA_per_meV * J:.3e} nA")
assert np.all(np.diff(scaled) > 0) and abs(scaled[-1] - 1) < 0.005

print("CHECKS: diagonalized doublet splitting / (2J)")
print(f"one level per lead, Gamma = {gamma:.1f} meV, gap = {gap_c:.0f} meV: "
      f"{ratio_strong:.4f}")
print(f"two levels per lead, gap = {gap_m:.0f} meV: {ratio_multi:.4f}")
print(f"continuum, U = 0, eps/gap = 0: {ratio_bdg[0]:.4f}")
print(f"continuum, U = 0, eps/gap = 0.5: {ratio_bdg[1]:.4f}")
print("all good")
```

Running it gives:

```
SET A, infinite gap
U = 1.000 meV, xi = 0.200 meV, Gamma = 0.800 meV
dot level eps = -0.300 meV
addition cost a = 0.700 meV, removal cost r = 0.300 meV
doublet energy = -0.3000 meV
phi = 0 deg: root = 0.8246 meV, E_minus = -0.6246 meV, E_plus = 1.0246 meV
phi = 60 deg: root = 0.7211 meV, E_minus = -0.5211 meV, E_plus = 0.9211 meV
phi = 180 deg: root = 0.2000 meV, E_minus = 0.0000 meV, E_plus = 0.4000 meV
pair weight v^2 at phi = 0: 0.3787
a crossing needs Gamma > 0.4583 meV
cos^2(phi*/2) = 0.3281
transition phase phi* = 110.11 deg
phi* from full model, gap 10000 meV = 110.12 deg
current unit (2e/hbar) x 1 meV = 486.83 nA
singlet current at 60 deg = 93.55 nA
same from full model = 93.53 nA
singlet current just below phi* = 146.29 nA
SET B, doublet at finite gap to fourth order in tunnelling, same U and xi
Gamma = 0.020 meV, Gamma_L = Gamma_R = 0.010 meV
gap = 1 meV: J = 5.303e-05 meV, J*gap/(Gamma_L*Gamma_R) = 0.5303, current at 90 deg = -2.581e-02 nA
gap = 10 meV: J = 9.254e-06 meV, J*gap/(Gamma_L*Gamma_R) = 0.9254, current at 90 deg = -4.505e-03 nA
gap = 100 meV: J = 9.921e-07 meV, J*gap/(Gamma_L*Gamma_R) = 0.9921, current at 90 deg = -4.830e-04 nA
gap = 1000 meV: J = 9.992e-08 meV, J*gap/(Gamma_L*Gamma_R) = 0.9992, current at 90 deg = -4.864e-05 nA
CHECKS: diagonalized doublet splitting / (2J)
one level per lead, Gamma = 0.8 meV, gap = 1000 meV: 0.9980
two levels per lead, gap = 1 meV: 0.9987
continuum, U = 0, eps/gap = 0: 0.9974
continuum, U = 0, eps/gap = 0.5: 0.9957
all good
```
